# Electron density and hole-gas onset in a GaN-capped AlGaN/GaN transistor

## Problem

A Ga-face transistor stack consists, from the surface down, of a GaN cap of thickness $t_c$ and permittivity $\varepsilon_c$, an AlGaN barrier ($t_b$, $\varepsilon_b$), and a thick GaN buffer with the cap's permittivity. The conduction-band edge at the GaN surface is pinned at a height $\phi_s<E_g$ above the Fermi level $E_F$, where $E_g$ is the GaN gap. Cap and buffer have the same polarisation. No gate voltage is applied, the layers are undoped, and the buffer bands are flat far below.

(a) Find the sheet density $n$ of the electron gas at the lower AlGaN/GaN interface as a function of $t_c$, as long as there are no holes.

(b) Find the cap thickness $t^*$ at which a hole gas appears at the upper interface in thermal equilibrium. Which barriers permit one at all?

(c) Find how $n$ and the hole sheet density $p$ depend on $t_c$ beyond the onset.

(d) Evaluate the results at 300 K for a polarisation sheet of $16.0\times10^{12}$ elementary charges per cm², $t_b=25$ nm, $\phi_s=0.9$ eV, $E_g=3.4$ eV, relative permittivities 10.0 (GaN) and 9.8 (AlGaN), and masses $m_e=0.2$ and $m_h=1.5$ in units of the free-electron mass. Count the hole gas as present when $p$ reaches $p_0=0.1\times10^{12}$ cm⁻². Judge what the model leaves out.

## Solution

### Charges and fields

Let $x$ be the depth below the surface and $F$ the electric field along $+x$. An electron has potential energy $-eV$, so within one material
$$\frac{dE_c}{dx}=eF,\qquad \frac{d(\varepsilon F)}{dx}=\rho .$$

In Ga-face material the polarisation $P$ points into the crystal, along $+x$, and is larger in AlGaN than in GaN. The bound charge is $-dP/dx$. Going down, $P$ rises at the upper interface and falls at the lower one, which gives sheets $-\sigma$ and $+\sigma$ with $\sigma>0$. They are equal and opposite because cap and buffer have the same polarisation.

The field vanishes deep in the buffer. Gauss's law across the lower interface, including its electrons, reads
$$0-\varepsilon_bF_b=\sigma-en\quad\Rightarrow\quad F_b=-\frac{\sigma-en}{\varepsilon_b}.$$
Across the upper interface, including any holes there,
$$\varepsilon_bF_b-\varepsilon_cF_c=-\sigma+ep\quad\Rightarrow\quad F_c=\frac{e(n-p)}{\varepsilon_c}.$$
The polarisation sheets cancel in the cap field. With depth, the bands therefore rise through the cap and fall through the barrier, and the valence edge has its peak at the upper interface. Holes would collect there.

### (a) Density without holes

Define $\delta_e=E_F-E_c$ on the GaN side of the lower interface. Follow $E_c-E_F$ from the surface to that point. It starts at $\phi_s$, changes by $eF_ct_c$, steps up by the conduction offset $\Delta E_c$, changes by $eF_bt_b$, and steps down by $\Delta E_c$. The offset cancels:
$$\phi_s+\frac{e^2(n-p)t_c}{\varepsilon_c}-\frac{e(\sigma-en)t_b}{\varepsilon_b}=-\delta_e. \tag{1}$$
Setting $p=0$ and collecting the terms in $n$,
$$\boxed{\;\frac{e\sigma t_b}{\varepsilon_b}-\phi_s-\delta_e(n)=e^2n\left(\frac{t_b}{\varepsilon_b}+\frac{t_c}{\varepsilon_c}\right)\;} \tag{2}$$

It remains to find $\delta_e(n)$. Let $z$ be the depth below the lower interface and $\mu(z)=E_F-E_c(z)$. In the Thomas–Fermi approximation at zero temperature the volume density is
$$N(\mu)=\frac{(2m_e\mu)^{3/2}}{3\pi^2\hbar^3}.$$
Since $E_c''=e\rho/\varepsilon_c=-e^2N/\varepsilon_c$, we have $\mu''=e^2N/\varepsilon_c$. Multiply by $\mu'$ and integrate from the interface to the deep buffer, where $\mu$ and $\mu'$ vanish:
$$\frac{\mu'(0)^2}{2}=\frac{e^2}{\varepsilon_c}\int_0^{\delta_e}N\,d\mu=\frac{e^2}{\varepsilon_c}\,\frac25\,\delta_eN(\delta_e).$$
The factor 2/5 arises because $N\propto\mu^{3/2}$. Integrating $\mu''$ once gives $\mu'(0)=-e^2n/\varepsilon_c$. Hence
$$\frac{e^2n^2}{2\varepsilon_c}=\frac{2(2m_e)^{3/2}\delta_e^{5/2}}{15\pi^2\hbar^3},$$
$$\delta_e=\left[\frac{15\pi^2e^2n^2}{4\varepsilon_c}\left(\frac{\hbar^2}{2m_e}\right)^{3/2}\right]^{2/5}. \tag{3}$$

The left side of (2) falls with $n$ and the right side rises, so there is one positive root if $e\sigma t_b/\varepsilon_b>\phi_s$. A thicker cap makes the right side steeper, so $n$ falls as $t_c$ grows. The reason is electrostatic: the positive charge that balances the electrons sits at the surface, and moving it farther away costs more potential per electron, while $\phi_s$ stays fixed.

### (b) Onset of the hole gas

Let $\delta_h=E_v-E_F$ on the cap side of the upper interface when the hole density is $p_0$. There $E_c-E_F=E_g+\delta_h$. With $p_0$ neglected beside $n$, the path through the cap gives
$$\phi_s+\frac{e^2nt_c}{\varepsilon_c}=E_g+\delta_h, \tag{4}$$
and the path through the barrier gives
$$\frac{e(\sigma-en)t_b}{\varepsilon_b}=E_g+\delta_h+\delta_e. \tag{5}$$
Equation (5) contains neither $t_c$ nor $\phi_s$. It fixes the density at onset, and (4) then fixes the cap thickness:
$$\boxed{\;n^*=\frac{\sigma}{e}-\frac{\varepsilon_b(E_g+\delta_e+\delta_h)}{e^2t_b},\qquad t^*=\frac{\varepsilon_c(E_g+\delta_h-\phi_s)}{e^2n^*}\;} \tag{6}$$

**The hole level.** At onset the field in the cap is uniform, $eF_c=e^2n/\varepsilon_c$. Let $s$ be the distance from the upper interface towards the surface, and count hole energy downward from the valence edge at the interface. With the AlGaN treated as a hard wall,
$$-\frac{\hbar^2}{2m_h}\psi''+eF_cs\,\psi=E\psi,\qquad\psi(0)=0.$$
With the length $\ell=(\hbar^2/2m_heF_c)^{1/3}$ this becomes Airy's equation, and the decaying solution is $\mathrm{Ai}(s/\ell-E/eF_c\ell)$. The first zero of Ai is at $-2.338$, so the lowest level is
$$E_h=2.338\,eF_c\ell=2.338\left(\frac{\hbar^2}{2m_h}\right)^{1/3}\left(\frac{e^2n}{\varepsilon_c}\right)^{2/3}. \tag{7}$$

One two-dimensional band with density of states $D_h=m_h/\pi\hbar^2$ (spin included) holds
$$p=D_h\int_{E_h}^{\infty}\frac{dE}{1+e^{(E-\delta_h)/kT}}=D_hkT\ln\!\left[1+e^{(\delta_h-E_h)/kT}\right].$$
Setting $p=p_0$ and solving for $\delta_h$,
$$\delta_h=E_h+kT\ln\!\left[e^{p_0/(D_hkT)}-1\right]. \tag{8}$$
At $T=0$ and vanishing $p_0$ this reduces to $\delta_h=E_h$. At room temperature the logarithm is negative for a small threshold, because the thermal tail supplies holes before the level reaches $E_F$.

**Which barriers permit holes.** Take $T=0$ and $p_0\to0$. In (5) the left side falls with $n$, while $\delta_e$ and $E_h$ rise from zero. A root $n^*>0$ therefore exists if and only if the left side exceeds the right at $n=0$:
$$\boxed{\;\frac{e\sigma t_b}{\varepsilon_b}>E_g,\qquad\text{that is}\quad t_b>t_{b,\min}=\frac{\varepsilon_bE_g}{e\sigma}\;} \tag{9}$$
Since $\phi_s<E_g$, (6) then gives a finite positive $t^*$. The surface barrier affects how thick the cap must be, but not whether some cap thickness suffices. As $t_b$ approaches $t_{b,\min}$ from above, $n^*\to0$ and $t^*\to\infty$. At finite temperature the boundary is smeared, and neglecting $p_0$ beside $n$ fails close to it.

In the opposite limit, $t_b\to\infty$, (6) gives $n^*\to\sigma/e$ and
$$t^*\to\frac{\varepsilon_c(E_g+\delta_h-\phi_s)}{e\sigma}. \tag{10}$$
This is the thinnest cap that can hold a hole gas in this model, however thick the barrier.

### (c) Beyond the onset

As $t_c$ grows further, $\delta_h$ changes in two ways. Filling the level raises $\delta_h-E_h$, while the holes weaken the field within their own layer and so lower $E_h$. Both changes are small beside $E_g$, so to leading order keep $\delta_h$ at its onset value. Equation (5) still applies, since holes in the cap do not enter the barrier field, and so $n=n^*$. The cap path, with the holes placed at the interface, gives
$$n^*-p=\frac{\varepsilon_c(E_g+\delta_h-\phi_s)}{e^2t_c}=n^*\frac{t^*}{t_c},$$
$$\boxed{\;n\simeq n^*,\qquad p\simeq n^*\left(1-\frac{t^*}{t_c}\right)\;} \tag{11}$$
The hole gas screens the electrons from the surface. For a very thick cap $p\to n^*$, and the cap field tends to zero.

The first correction to $n$ follows from differentiating (5):
$$dn=-\frac{d\delta_h}{e^2t_b/\varepsilon_b+d\delta_e/dn}. \tag{12}$$
Thus $n$ falls slightly where $\delta_h$ rises, and rises slightly where $\delta_h$ falls. Which of the two happens depends on temperature and on the hole mass.

### (d) The numbers

Densities below are in units of $10^{12}$ cm⁻². The polarisation energy drop is $e\sigma t_b/\varepsilon_b=7.386$ eV. Dividing by 16.0 gives $e^2t_b/\varepsilon_b=0.4616$ eV per density unit. Dividing again by 25 nm and multiplying by 9.8/10.0 gives $e^2/\varepsilon_c=0.01810$ eV per nm and density unit.

**Before onset.** For a 10 nm cap, (3) gives $\delta_e=0.305$ eV at the solution, and (2) becomes
$$n=\frac{7.386-0.9-0.305}{0.4616+0.1810}=9.62 .$$
In the limit $t_c\to0$, with the pinning of the GaN surface kept, the density is 13.20; a 2 nm cap lowers it to 12.28, or by 7%. A bare AlGaN surface is a different case: it has its own surface barrier, and the offset $\Delta E_c$ no longer cancels.

**Onset.** The simultaneous solution of (3), (5), (7) and (8) has $\delta_e=0.262$ eV, $E_h=0.189$ eV and $\delta_h=0.057$ eV. The thermal term in (8) is thus $-0.13$ eV. Then
$$n^*=16.0\left(1-\frac{3.4+0.262+0.057}{7.386}\right)=7.94,$$
$$t^*=\frac{3.4+0.057-0.9}{0.01810\times7.94}\ \text{nm}=17.8\ \text{nm}.$$
The main results are $n^*=7.9\times10^{12}$ cm⁻² and $t^*\approx18$ nm.

**Limits on the two layers.** Equation (9) gives $t_{b,\min}=25\times3.4/7.386=11.5$ nm. In this limit the built-in barrier field is $\sigma/\varepsilon_b=2.95$ MV/cm, comparable to the rough breakdown field of GaN but acting in AlGaN, whose gap and breakdown field are larger. For (10), scaling $E_h$ as $n^{2/3}$ from 7.94 to 16.0 gives 0.30 eV, so $\delta_h\approx0.17$ eV and $t^*\to2.67/(0.01810\times16.0)\approx9.2$ nm. In this model a cap thinner than about 9 nm does not reach the threshold at 300 K with any barrier thickness. This is a bound, not a design value: the cap field in this limit is 2.9 MV/cm, close to the rough breakdown field of GaN, and a very thick AlGaN barrier would not stay strained.

**Comparison with a full calculation.** A Schrödinger–Poisson calculation of the whole stack at 300 K, with many subbands, one hole band and finite offsets (0.4 eV conduction, 0.2 eV valence), gives the values marked SP. It is a mean-field calculation without exchange and uses the same material parameters.

| $t_c$ (nm) | $n$, formula | $n$, SP | $p$, formula | $p$, SP |
|---|---|---|---|---|
| 5 | 11.13 | 11.10 | 0 | negligible |
| 10 | 9.62 | 9.58 | 0 | negligible |
| 15 | 8.47 | 8.43 | 0 | $2\times10^{-5}$ |
| 25 | 7.94 | 7.84 | 2.29 | 2.19 |
| 40 | 7.94 | 7.82 | 4.41 | 4.31 |

Before onset the formula exceeds SP by at most 0.5% of the SP value. At 10 nm, SP has $\delta_e=0.334$ eV against 0.305 eV from Thomas–Fermi theory, a difference of 0.03 eV on a balance of several eV. At 25 and 40 nm the formula is high by up to 1.6% in $n$ and 5% in $p$; for thicker caps the excess in $n$ approaches 1.7%. Within about a nanometre of the onset the relative error in $p$ is much larger and of the other sign, because (11) starts from zero where the gas already holds $p_0$: at 18 nm it gives about 0.1 against 0.2 in SP. By (12), the small fall of the SP density between 25 and 40 nm corresponds to a rise of $\delta_h$ by about 0.01 eV. The SP onset lies at about 17.5 nm, 1.4% from the formula. This agreement owes something to cancelling errors. With the 0.2 eV valence offset the hole penetrates the barrier, and SP has $E_h\approx0.14$ eV and $\delta_h\approx0.004$ eV at onset, 0.05 eV below the hard-wall values, while the Thomas–Fermi $\delta_e$ is about 0.03 eV too low. In SP $\delta_h$ then rises to about 0.09 eV at 40 nm, so the frozen value of 0.057 eV lies inside the range actually covered.

The barrier condition was tested with a 120 nm cap. A 10 nm barrier gives $p\sim10^{-10}$, which is no hole gas, and a 14 nm barrier gives $p=1.27$. For that second case (6) and (11) give $n^*\approx2.6$, $t^*\approx52$ nm and $p\approx1.5$, some 16% above SP. The leading-order law is poorer near the limiting thickness, because $n^*$ is then a small difference of two larger terms and the neglected change of $\delta_h$ weighs more: $\delta_h-E_h$ grows by about 0.06 eV when the hole density goes from 0.1 to 1.27, while $E_h$ falls by only about 0.01 eV. The net rise of about 0.05 eV lowers $p$ by about 0.2. The errors in $\delta_e$ (0.02 eV too low) and in the onset value of $\delta_h$ (0.02 eV too high) nearly cancel here.

The screening of the surface was tested by lowering $\phi_s$ from 0.9 to 0.5 eV with all else fixed. In SP, $n$ rises by 0.60 for a 10 nm cap and by 0.004 for a 40 nm cap. The onset itself does move: with $\phi_s=0.5$ eV, (6) gives $t^*=2.957/(0.01810\times7.94)\approx20.6$ nm. A lower surface barrier requires a thicker cap.

### What the model leaves out

**Temperature and valence bands.** With the gap kept at 3.4 eV, the onset is at 19.3 nm at 0 K and at 16.9 nm at 450 K. The real gap narrows by about 0.07 eV between 300 and 450 K, which lowers the onset at 450 K by roughly a further 0.8 nm. Two equal valence bands instead of one give 17.6 nm at 300 K.

**Exchange.** For an ideal two-dimensional gas of density $n^*$, the exchange energy at the Fermi edge is $-0.065$ eV. Adding it to $\delta_e$ moves $t^*$ to 17.5 nm. This is an upper estimate of the shift, because the finite width of the electron layer reduces the exchange energy to about $-0.04$ eV. Beyond the onset the holes interact as well: at $p\approx4.4$ their density parameter is $r_s\approx8$ and the exchange energy of an ideal degenerate sheet is about $-0.05$ eV. Neither the formulas nor SP contain this.

**Polarisation.** A value of $\sigma$ lower by 10% gives $t^*=21.6$ nm, and one higher by 10% gives 15.2 nm. The shift of 3.8 nm for the lower value exceeds those computed here for temperature, a second valence band, exchange and the surface barrier.

**Buffer acceptors.** Ionised acceptors of sheet density $N_A$ below the channel add negative charge, so $n$ is replaced by $n+N_A$ in both field formulas. At fixed $\delta_e$ the sum is unchanged and the electrons lose $N_A$. In SP, $10^{17}$ cm⁻³ over 50 nm, a sheet of 0.50, lowers $n$ at a 10 nm cap by 0.50. The 50 nm is the depth of the calculated region. In a thick buffer with this density of shallow acceptors the depletion would reach about 190 nm, and $n$ would fall by about 1.9; for a level 0.9 eV above the valence edge the values are about 170 nm and 1.7. The onset condition also contains the sum, so $t^*$ shifts only through the change in $\delta_e$.

**Breakdown.** At onset the fields are 1.44 MV/cm in the cap and 1.49 MV/cm in the barrier, about half the rough breakdown field of GaN, 3 MV/cm. An applied drain voltage would add a lateral field and change these vertical ones.

**Supply of holes.** Equilibrium requires valence electrons to leave the upper interface. In a perfect cap they could tunnel to surface states at $E_F$. At energy $\epsilon$ above the local valence edge, a two-band estimate of the decay constant is $\kappa=\sqrt{2m_e\epsilon(1-\epsilon/E_g)}/\hbar$. Along the path $\epsilon$ grows from about zero to $E_g-\phi_s$, and
$$2\int\kappa\,ds=\frac{2}{eF_c}\int_0^{E_g-\phi_s}\kappa\,d\epsilon=61.9,$$
a factor of about $10^{-27}$. Even with $10^{15}$ attempts per second, tunnelling through a perfect cap would not fill the gas in any practical time. Light, leakage along defects or a hole contact would have to do so.

If no holes are supplied, (2) continues to hold beyond $t^*$. At $t_c=25$ nm it gives $\delta_e\approx0.23$ eV and $n=(7.386-0.9-0.23)/(0.4616+0.4524)\approx6.8$ instead of 7.9. The levelling-off of $n$ is thus a property of equilibrium, not of the layer sequence alone.

### Relation to real transistors

The parameters are rough values for Al$_{0.3}$Ga$_{0.7}$N on GaN. Caps of a few nanometres lie well below the onset found here, and their effect in the model is the modest loss of electrons given by (2). The fixed surface barrier is an assumption: in a real device it depends on surface treatment, passivation and gate metal. The change from 0.9 to 0.5 eV considered above moves the onset by about 3 nm. Strain relaxation in a thick barrier would reduce $\sigma$ and push the onset to thicker caps, as the 10% variation shows. The numerical output below lists the computed values.

## Table of computed values

```
INPUT polarisation sheet: 16.0 e12 cm^-2 = 2.56 uC/cm2
INPUT barrier 25 nm, surface barrier 0.9 eV, gap 3.4 eV
INPUT permittivity cap 10.0, barrier 9.8; masses e 0.2, h 1.5
INPUT solver band offsets: conduction 0.4, valence 0.2 eV
INPUT temperature 300 K, hole threshold 0.1 e12 cm^-2
Polarisation energy drop e*sigma*tb/eps_b: 7.386 eV
delta_e at onset (Thomas-Fermi): 0.262 eV
hole level E_h at onset: Airy 0.1886 eV, diagonalised 0.1886 eV
delta_h at onset, 300 K: 0.057 eV
n* (saturation density): 7.943 e12 cm^-2
t* (onset cap thickness): 17.79 nm
n without cap: 13.198 e12 cm^-2
cap nm | n formula, n solver | p formula, p solver (e12 cm^-2)
  2.0 |  12.283  12.273 |   0.000  8.17e-37
  5.0 |  11.126  11.101 |   0.000  2.68e-27
 10.0 |   9.618   9.581 |   0.000  6.99e-15
 15.0 |   8.471   8.431 |   0.000  2.03e-05
 25.0 |   7.943   7.838 |   2.290      2.19
 40.0 |   7.943   7.817 |   4.410      4.31
delta_e at 10 nm cap: solver 0.334 eV, Thomas-Fermi 0.305 eV
onset cap thickness from solver: 17.55 nm (formula/solver 1.014)
limiting barrier thickness at T=0: 11.51 nm
p at 120 nm cap: barrier 10 nm 1.22e-10, 14 nm 1.265 (e12 cm^-2)
n change, surface barrier 0.9 -> 0.5 eV (e12 cm^-2):
  cap 10 nm: 0.604 ; cap 40 nm: 0.004
NEGLECTED EFFECTS, sized for this example
t* at 0 K: 19.31 nm; at 450 K, same gap: 16.90 nm
t* with two equal valence bands: 17.59 nm
t* with sigma -10%: 21.60 nm, +10%: 15.15 nm
2D exchange energy at Fermi edge: -0.065 eV; t* with it: 17.52 nm
buffer acceptors 1e+17 cm^-3 over 50 nm (sheet 0.50 e12 cm^-2):
  n at 10 nm cap changes by -0.499 e12 cm^-2
field at onset: cap 1.44 MV/cm, barrier 1.49 MV/cm
interband tunnelling through cap: exponent 61.9, factor 1e-27
```
